# In-Plane Phonon Heat Flow in Thin Films with Diffuse Faces

## The decision: which conductivity to enter

A thermal calculation for a thin GaN membrane needs an in-plane conductivity. One may enter the bulk value, reduce it using one average phonon mean free path, or reduce each phonon mode separately and add the results. For the 1000 nm membrane treated below, these choices give 200, 185 and 137 W/(m K). At fixed power, the first predicts a temperature drop of 25 K and the last 37 K.

The mode-by-mode choice needs a factor $S(\Lambda/d)$: the fraction of its bulk conductivity that a mode of mean free path $\Lambda$ keeps in a film of thickness $d$.

## The transport problem

The film occupies $0<z<d$ and is unbounded along $x$ and $y$. Its temperature is $T(x)=T_0+T'x$, with $T'$ constant and small enough for a linear treatment.

Consider phonons of one branch and frequency, with isotropic dispersion, group speed $v$ and lifetime $\tau$, so that $\Lambda=v\tau$. Let $c$ be the heat capacity of one such mode, and let $g$ be the deviation of its energy from equilibrium at $T(x)$. In the relaxation-time approximation,

$$
v_z\frac{\partial g}{\partial z}+v_x c\,T'=-\frac{g-g_0}{\tau}.
$$

The second term on the left comes from moving through the changing equilibrium distribution. To first order in $T'$, $c$ and $\tau$ take their values at $T_0$, so $g$ does not depend on $x$. The quantity $g_0$ is the isotropic distribution toward which collisions relax the phonons. Its strength is set by energy conservation.

A diffuse wall emits phonons with the same $g$ in every outgoing direction. The strength of this emission is set by requiring no net energy flux through the wall.

Both $g_0$ and the wall emission are unknown at first. Symmetry removes them from the heat-flow problem. Split $g$ into parts even and odd under $v_x\to-v_x$:

- The drive $v_xcT'$ is odd. The even part is therefore undriven, and a uniform temperature shift satisfies its equation and wall conditions. Any even part gives zero when multiplied by $v_x$ and summed over directions, so it carries no heat along the film.
- The odd part has zero average over directions. It contributes nothing to $g_0$ and nothing to the energy arriving at a wall. Its collision target and its wall emission are both zero.

From here on $g$ means the odd part, with $g_0=0$ and $g=0$ for phonons leaving a wall. Diffuse reflection returns the energy but loses the memory of the direction of heat flow.

## Solving along a phonon's direction

Let $\mu=|v_z|/v$, so $0<\mu\le1$, and let $s$ be the distance from the wall that the phonon left. For upward motion $s=z$ and $v_z=v\mu$. For downward motion $s=d-z$ and $v_z=-v\mu$; since $\partial/\partial z=-\partial/\partial s$, the two minus signs cancel. In both cases

$$
v\mu\frac{\partial g}{\partial s}+\frac{g}{\tau}=-v_xcT'.
$$

Divide by $v\mu$ and multiply by $e^{s/(\Lambda\mu)}$:

$$
\frac{\partial}{\partial s}\left[g\,e^{s/(\Lambda\mu)}\right]
=-\frac{v_xcT'}{v\mu}e^{s/(\Lambda\mu)}.
$$

Integrate from $0$ to $s$ with $g(0)=0$. The integral of the exponential is $\Lambda\mu\,[e^{s/(\Lambda\mu)}-1]$, and $\Lambda/v=\tau$. Hence

$$
g=-\tau v_xcT'\left[1-e^{-s/(\Lambda\mu)}\right].
$$

The prefactor is the bulk solution. The bracket describes its recovery after the wall, over a distance $\Lambda$ along the flight path, or $\Lambda\mu$ across the film.

## The local heat flux

Let $C$ be the heat capacity per volume of the chosen group of modes. With $v_x=v\sin\theta\cos\phi$, the bulk flux is

$$
J_{\rm bulk}=-Cv\Lambda T'\,\frac1{4\pi}
\int_0^{2\pi}\!\cos^2\phi\,d\phi
\int_{-1}^{1}(1-m^2)\,dm ,
$$

where $m=\cos\theta$. The integrals are $\pi$ and $4/3$, so $J_{\rm bulk}=-Cv\Lambda T'/3$ and the bulk conductivity of the group is $Cv\Lambda/3$.

In the film, upward and downward phonons have different $s$. The azimuthal integral is still $\pi$. Division by the bulk angular factor $1/3$ leaves the prefactor $(1/4)/(1/3)=3/4$:

$$
\frac{\kappa(z)}{\kappa_{\rm bulk}}
=\frac34\int_0^1(1-\mu^2)
\left[2-e^{-z/(\Lambda\mu)}-e^{-(d-z)/(\Lambda\mu)}\right]d\mu .
$$

Define

$$
E_n(x)=\int_0^1\mu^{n-2}e^{-x/\mu}\,d\mu .
$$

The constant 2 contributes $\frac34\cdot2\cdot\frac23=1$. With $F(x)=E_2(x)-E_4(x)$,

$$
\frac{\kappa(z)}{\kappa_{\rm bulk}}
=1-\frac34\left[F\!\left(\frac z\Lambda\right)
+F\!\left(\frac{d-z}\Lambda\right)\right].
$$

At one wall of a very thick film the far-wall term vanishes and $F(0)=1-\frac13=\frac23$, so the ratio is $1/2$. Phonons approaching the wall carry their full bulk share, and those leaving it carry none. For $\Lambda=d$ the ratio is 0.453 at the wall and 0.758 at the centre: even the middle of such a film is not bulk-like.

Here $\kappa(z)$ means local flux divided by $-T'$. It belongs to this geometry and is not a material property at depth $z$.

## The suppression factor

Write ${\rm Kn}=\Lambda/d$. The average of either exponential over the thickness is

$$
\frac1d\int_0^d e^{-z/(\Lambda\mu)}dz
={\rm Kn}\,\mu\left(1-e^{-1/({\rm Kn}\mu)}\right).
$$

The two directions contribute equally, so $3/4$ becomes $3/2$:

$$
S=1-\frac{3{\rm Kn}}2\int_0^1(\mu-\mu^3)
\left(1-e^{-1/({\rm Kn}\mu)}\right)d\mu .
$$

The part without the exponential is $\int_0^1(\mu-\mu^3)d\mu=\frac12-\frac14=\frac14$. The part with it is $E_3-E_5$, because $\mu=\mu^{3-2}$ and $\mu^3=\mu^{5-2}$. Therefore

$$
\boxed{S({\rm Kn})=1-\frac{3{\rm Kn}}8
+\frac{3{\rm Kn}}2\left[E_3\!\left(\frac1{\rm Kn}\right)
-E_5\!\left(\frac1{\rm Kn}\right)\right]}
$$

This is the Fuchs–Sondheimer factor for fully diffuse faces. In a 1000 nm film it gives:

| $\Lambda$ (nm) | $S$ |
|---:|---:|
| 100 | 0.963 |
| 300 | 0.888 |
| 1000 | 0.684 |
| 3000 | 0.429 |
| 10000 | 0.209 |

A random walk gives $S$ without using the solution for $g$. Each phonon flies in straight lines, with exponentially distributed distances between collisions. A collision gives it a random direction, and a wall re-emits it with probability proportional to $\mu$, as an isotropic distribution requires. The ratio of its in-plane diffusion constant to the bulk one is $S$. With 40000 walkers and 200 recorded flights each, the walk gave 0.886, 0.690 and 0.208 at ${\rm Kn}=0.3$, 1 and 10. The formula gives 0.888, 0.684 and 0.209.

## Thick and thin limits

**Short paths.** Since $\mu\le1$, $e^{-x/\mu}\le e^{-x}$, and so $0\le E_3(x)-E_5(x)\le e^{-x}/4$. For small Kn,

$$
S=1-\frac{3{\rm Kn}}8,
$$

with an exponentially small correction. At ${\rm Kn}=1$ this linear law gives 0.625 instead of 0.684.

**Long paths.** Put $x=1/{\rm Kn}\ll1$. Integration by parts gives the recurrence

$$
E_{n+1}(x)=\frac{e^{-x}-xE_n(x)}n .
$$

To start it, substitute $t=x/\mu$ in $E_1$ and integrate by parts:

$$
E_1(x)=\int_x^\infty\frac{e^{-t}}t\,dt
=-e^{-x}\ln x+\int_x^\infty e^{-t}\ln t\,dt .
$$

As $x\to0$ the last integral tends to $-\gamma$, where $\gamma$ is Euler's constant, so $E_1=-\gamma-\ln x+O(x)$. Set $L=\gamma+\ln x$. Repeated use of the recurrence, keeping the orders needed, gives

$$
\begin{aligned}
E_2&=1+x(L-1)+O(x^2),\\
E_3&=\tfrac12-x+x^2\left(\tfrac34-\tfrac L2\right)+O(x^3),\\
E_4&=\tfrac13-\tfrac x2+O(x^2),\\
E_5&=\tfrac14-\tfrac x3+\tfrac{x^2}4+O(x^3).
\end{aligned}
$$

Subtracting,

$$
E_3-E_5=\frac14-\frac{2x}3+\frac{x^2}2(1-L)+O(x^3).
$$

Insert this in $S=1-3/(8x)+3(E_3-E_5)/(2x)$. The terms in $1/x$ cancel, and so do the constants $1$ and $-1$. What remains is

$$
S\simeq\frac{3}{4{\rm Kn}}\left(\ln{\rm Kn}+1-\gamma\right).
$$

At ${\rm Kn}=1000$ this law and direct integration of the local profile both give 0.005498.

The logarithm comes from grazing phonons. For $\mu\gg x$, a phonon crosses the film before it recovers, and the thickness-averaged bracket is about $x/(2\mu)$. Integrating $\frac32\,x/(2\mu)$ from $\mu\sim x$ to 1 gives $\frac{3x}4\ln(1/x)$. Grazing phonons can travel a distance of order $\Lambda$ along the film, so the limit also requires a film much longer than $\Lambda$.

## Adding the modes

Each group of modes contributes its bulk conductivity times its own $S$. Let $\alpha(\Lambda)$ be the bulk conductivity carried by paths shorter than $\Lambda$. Then

$$
\kappa_{\rm film}=\int S\!\left(\frac\Lambda d\right)d\alpha(\Lambda).
$$

Integrate by parts. The boundary terms vanish because $\alpha(0)=0$, $\alpha(\infty)$ is finite and $S(\infty)=0$:

$$
\kappa_{\rm film}=\int_0^\infty\alpha(\Lambda)
K\!\left(\frac\Lambda d\right)\frac{d\Lambda}d,
\qquad K=-\frac{dS}{d{\rm Kn}}.
$$

Differentiating under the integral gives $dE_n/dx=-E_{n-1}$. With $x=1/{\rm Kn}$, $dx/d{\rm Kn}=-1/{\rm Kn}^2$, so $dE_n/d{\rm Kn}=E_{n-1}/{\rm Kn}^2$. Thus

$$
K=\frac38-\frac32(E_3-E_5)-\frac3{2{\rm Kn}}(E_2-E_4),
$$

with every $E_n$ evaluated at $1/{\rm Kn}$. This form is convenient when the accumulated conductivity is known but the separate modes are not.

## When long paths change the thickness law

For one mean free path, the loss in a thick film varies as $1/d$. A spectrum can behave differently. Suppose that at small wavevector $q$ the bulk conductivity per unit $q$ is a constant $k_0$ and $\Lambda=A/q^2$. This happens when the heat capacity is classical, $\omega=vq$ and the scattering rate is proportional to $\omega^2$: the density of states supplies $q^2$, and the lifetime supplies $q^{-2}$.

For large $d$, the loss comes from small $q$. Put $q=u\sqrt{A/d}$, so ${\rm Kn}=1/u^2$:

$$
\kappa_{\rm bulk}-\kappa_{\rm film}
\simeq k_0\sqrt{\frac Ad}\int_0^\infty[1-S(u^{-2})]\,du .
$$

Insert the angular form of $S$ and use $\int_0^\infty(1-e^{-au^2})u^{-2}du=\sqrt{\pi a}$ with $a=1/\mu$. The last integral becomes

$$
\frac{3\sqrt\pi}2\int_0^1(\mu^{1/2}-\mu^{5/2})d\mu
=\frac{3\sqrt\pi}2\left(\frac23-\frac27\right)
=\frac{4\sqrt\pi}7 .
$$

The loss therefore falls as $d^{-1/2}$, more slowly than for any single path. The law requires the small-$q$ forms to hold well beyond $q=\sqrt{A/d}$. It is a thick-film limit and is not used for the membrane below.

## A GaN membrane carrying heat sideways

Take a released membrane with $d=1000$ nm at 300 K. The model has three equal acoustic branches, a sound speed of 5000 m/s and the sine dispersion

$$
\omega=\frac{2vq_{\max}}\pi\sin\frac{\pi q}{2q_{\max}},
$$

where $v$ here is the sound speed. GaN lattice constants near 0.32 and 0.52 nm give $q_{\max}=13.7$ nm$^{-1}$ for one wavevector per Ga–N pair.

The scattering rate is $BT\omega^2$ for phonon–phonon collisions plus $V\Gamma\omega^4/(4\pi v^3)$ for mass disorder. Here $V$ is the volume per pair and $\Gamma=2\times10^{-4}$. The strength $B=8.28\times10^{-20}$ s/K is set to make the bulk conductivity 200 W/(m K), which is thus an input.

Half of the bulk heat is carried by paths longer than 527 nm, and 38% by paths above 1000 nm. The mode sum gives

$$
\kappa_{\rm film}=136.6\ {\rm W/(m\,K)},\qquad
\frac{136.6}{200.0}=0.683 .
$$

The accumulation integral gives the same 136.6 W/(m K).

One choice of single path is $\Lambda_1=3\kappa_{\rm bulk}/\sum Cv$, here 196 nm. Its suppression is close to $1-\frac38(0.196)=0.927$, which gives 185 W/(m K), 36% above the mode sum. Since $\kappa_{\rm bulk}=\frac13\sum Cv\Lambda$, $\Lambda_1$ is an average weighted by $Cv$. The heat carried is weighted by $Cv\Lambda$, which gives long paths more influence. The single path reproduces the bulk conductivity but not its distribution.

Now let a device line dissipate 0.50 W/mm, half flowing to each side through 20 µm of membrane to a heat sink. With the conductivity held at its 300 K value,

$$
\Delta T=\frac{(250\ {\rm W/m})(20\times10^{-6}\ {\rm m})}
{(136.6\ {\rm W/(m\,K)})(10^{-6}\ {\rm m})}=36.6\ {\rm K}.
$$

The bulk conductivity would give 25.0 K. The gradient is about 1.8 K/µm, small compared with 300 K over a typical mean free path. The estimate omits the extra resistance close to a narrow heat source, where the gradient is not uniform.

## Partly specular faces

Suppose each face reflects a fraction $p(\mu)$ like a mirror and the rest diffusely. Write the solution as the bulk one times $1-ae^{-s/(\Lambda\mu)}$. A phonon arriving at a wall has crossed the whole film, so with $\epsilon=e^{-1/({\rm Kn}\mu)}$ the wall condition is

$$
1-a=p(1-a\epsilon),
\qquad\text{hence}\qquad a=\frac{1-p}{1-p\epsilon}.
$$

The wall-loss term inside the angular integral for $S$ is multiplied by $a$. Full mirror reflection gives $a=0$ and $S=1$; diffuse reflection gives $a=1$. For $p=0.5$ and ${\rm Kn}=1$, the formula gives 0.829 and a random walk 0.824.

For a face with Gaussian height variations of rms size $\eta$, a height $h$ changes the reflected phase by $2q\mu h$. Averaging the amplitude gives $e^{-(2q\eta\mu)^2/2}$, and squaring it gives $p=e^{-(2q\eta\mu)^2}$. The remainder is taken as diffuse. This phase average assumes clean, gently sloped faces of equal roughness with no shadowing, and it is least secure for grazing phonons. The membrane conductivity is then 165 W/(m K) for $\eta=0.5$ nm and 145 W/(m K) for $\eta=2$ nm, which are 21% and 7% above the diffuse result. The median heat-carrying wavelength, 1.2 nm in the diffuse film, does not make a sub-nanometre rough face fully diffuse: long waves and grazing phonons are still partly reflected like light from a mirror.

## Reading the result for real devices

The bulk conductivity, sound speed and micrometre thickness are rough values in the GaN regime; the acoustic spectrum is simplified. In a GaN transistor attached to a substrate, heat also leaves through the lower face, and this in-plane factor does not describe that cross-plane flow. For a released membrane, the roughness model raises the film conductivity by 21% when both faces have 0.5 nm roughness. Most of this gain comes from the angle dependence of $p$: with $p$ taken at normal incidence it is about 6%. An etched, oxidised or defective face can be much closer to diffuse than its roughness suggests, so the 21% is a model estimate, not a prediction for a given membrane. Operation at 450 K, with $B$ fixed, lowers the model's film conductivity to 101 W/(m K), 26% below its 300 K value. The model's bulk value falls only to 138 W/(m K), about as $T^{-0.9}$. Measured GaN falls faster, so a real membrane loses more: a bulk law between $T^{-1.2}$ and $T^{-1.4}$ would put the film at 92 to 86 W/(m K).

The largest sensitivity is the assumed $\omega^2$ law for phonon–phonon scattering, because it sets how the heat is spread over path lengths. With the bulk refitted to 200 W/(m K), exponents 1, 1.5 and 2.5 give film values of about 171, 159 and 96 W/(m K), while $\Lambda_1$ stays at 196 nm. The value 137 belongs to this spectrum; a design needs a computed or measured accumulation function. Other assumptions have these sizes:

- **Branch speeds.** One longitudinal branch at 8000 m/s and two transverse branches at 4000 m/s, with $B$ refitted to the same bulk conductivity, give 136 W/(m K).
- **Membrane ends.** Paths longer than 20 µm, which plainly break the long-film assumption, carry 0.7% of the film heat. Paths shorter than 20 µm but not much shorter are also affected by the ends; that part is not sized.
- **Wave confinement.** The median wavelength is far below 1000 nm, which supports treating most heat carriers as particles.
- **Momentum-conserving collisions.** These relax phonons toward a common drift instead of toward rest, so the odd part no longer has a zero collision target. If they make up half of the phonon–phonon rate, with the total rate fixed, the bulk conductivity rises from 200 to 225 W/(m K). This sizes the effect in bulk; it is not a correction factor for the film.

Dislocations, dopants and optical phonons are not sized. The numerical output gives the remaining digits.

## Values computed for the example and the checks

```
GaN lattice constant a: 0.319 nm
GaN lattice constant c: 0.519 nm
sound speed: 5000 m/s
largest wavevector: 13.73 1/nm
top phonon frequency: 6.96 THz
mass-disorder strength: 2.0e-04
fitted phonon-phonon strength: 8.278e-20 s/K
film thickness: 1000 nm
S at mean free path 10 nm: 0.99625
S at mean free path 100 nm: 0.96250
S at mean free path 300 nm: 0.88815
S at mean free path 1000 nm: 0.68386
S at mean free path 3000 nm: 0.42862
S at mean free path 10000 nm: 0.20913
S at mean free path 100000 nm: 0.03776
local flux/bulk at wall, Kn=1: 0.4532
local flux/bulk at centre, Kn=1: 0.7579
local flux/bulk at wall, Kn=0.01: 0.5000
walk Kn=0.3, p=0: 0.8857; formula 0.8881
walk Kn=1, p=0: 0.6895; formula 0.6839
walk Kn=10, p=0: 0.2076; formula 0.2091
walk Kn=1, p=0.5: 0.8238; formula 0.8291
S by quadrature, Kn=1000: 0.005498
S by thin-film law, Kn=1000: 0.005498
bulk conductivity, 300 K: 200.0 W/(m K)
median bulk mean free path: 527 nm
bulk share above 1000 nm: 0.379
film conductivity, 300 K: 136.6 W/(m K)
film/bulk conductivity: 0.683
film by accumulation: 136.6 W/(m K)
single average path: 196 nm
film by single path: 185.3 W/(m K)
line power: 0.50 W/mm
distance to each heat sink: 20 um
temperature drop, film value: 36.6 K
temperature drop, bulk value: 25.0 K
film, roughness 0.5 nm: 165.4 W/(m K)
film, roughness 2.0 nm: 145.5 W/(m K)
bulk conductivity, 450 K: 137.9 W/(m K)
film conductivity, 450 K: 101.4 W/(m K)
longitudinal speed, split model: 8000 m/s
transverse speed, split model: 4000 m/s
film with split speeds: 135.8 W/(m K)
film heat share with path above 20 um: 0.0067
median heat-carrier wavelength: 1.24 nm
bulk with half normal collisions: 225.3 W/(m K)
```
